Cluster attachment and the fifth-power law of graphene growth

**A speed that is steeper than fifth order**

Consider a model graphene edge on a close-packed metal at 1000 K, with 0.020 carbon adatoms per metal site beside it. The edge advances at 3.96 nm/s, or 0.24 µm/min. A small relative increase in adatom coverage raises this speed by 5.45 times that relative amount. At a lower coverage, 1.2 times the equilibrium value, the factor is 8.36. Yet every attachment in the model brings five atoms, which suggests a factor of five. The difference comes from detachment: the fifth power belongs to the forward rate, and the net speed is

v = B(θ⁵ − θeq⁵).  (1)

Here θ is the number of adatoms per metal site beside the edge, θeq is its value in equilibrium with graphene, and B depends on temperature but not on θ. The speed itself varies as θ⁵ when θ ≫ θeq. The derivation assumes dilute adatoms, clusters of all sizes that hold little of the carbon, and an edge whose structure does not change with θ. Five-atom clusters are equilibrated with the adatoms, and their attachment is the slow step. Single-atom attachment is neglected until its size is estimated below.

**Equilibrium population of clusters**

Let M metal sites hold N₁ adatoms, N₅ five-atom clusters and N₀ empty sites. For the counting, each cluster occupies one site. Let E₅ be the energy of a cluster minus that of five separate adatoms, and g₅ its number of equivalent orientations. Vibrational factors are left out. The statistical weight of a given N₅ is

W = [M!/(N₁! N₅! N₀!)] K₅^N₅,  K₅ = g₅ exp(−E₅/kT).  (2)

Forming one more cluster removes five adatoms and leaves four more sites empty. For large numbers this multiplies W by K₅N₁⁵/(N₅N₀⁴). At the maximum of W the factor is one. Division by powers of M gives, with θ₅ = N₅/M and θ₀ = N₀/M,

θ₅ = K₅θ⁵/θ₀⁴ ≈ K₅θ⁵.  (3)

The last form is the dilute limit. The same argument gives θᵢ ≈ Kᵢθⁱ for a cluster of i atoms, with K₁ = 1.

The example takes E₅ = −0.50 eV, g₅ = 3 and kT = 0.08617 eV, so K₅ = 993 and θ₅ = 993 × 0.020⁵ = 3.2 × 10⁻⁶. An explicit sum over all N₅, for 20,000 carbon atoms on a million sites, gives 1.084 times the ideal value K₅θ⁵. The factor θ₀⁻⁴ in (3) accounts for this excess. With θ₀ ≈ 1 − θ it adds 4θ/(1 − θ) = 0.08 to the order of five. This shift belongs to the one-site counting. If a rare cluster blocks m sites, the exponent 4 in (3) becomes 5 − m, so the shift vanishes for m = 5 and is negative for larger m.

**Attachment and detachment**

A cluster beside the edge attaches at the rate

kₐ = ν exp(−Eₐ/kT),  (4)

where ν is an attempt rate and Eₐ the attachment barrier measured from the cluster. By (3), each edge site receives kₐK₅θ⁵ clusters per unit time. Graphene emits clusters at a rate kₑ that does not depend on θ, because the emitting atoms belong to the solid. The net number attached per edge site and unit time is therefore

J = kₐK₅θ⁵ − kₑ.  (5)

Detailed balance fixes kₑ. Let Eₛ be the energy of a graphene atom relative to an adatom. The chemical potential of dilute adatoms, from the same zero of energy, is kT ln θ. Setting it equal to Eₛ gives

θeq = exp(Eₛ/kT).  (6)

The top of the attachment barrier lies at Eₐ + E₅ above five separate adatoms, and five solid atoms lie at 5Eₛ. Emission must climb the difference:

kₑ = g₅ν exp[−(Eₐ + E₅ − 5Eₛ)/kT] = kₐK₅θeq⁵.  (7)

Thus J vanishes at θeq, as it must.

Each attachment adds five atoms. If a is the spacing of edge sites and ρ the number of carbon atoms per unit area of graphene, the edge gains 5J/a atoms per unit length and time, and a unit advance needs ρ atoms per unit length. Hence

v = 5J/(aρ),  B = 5kₐK₅/(aρ).  (8)

Equations (5), (7) and (8) give (1).

For the example, Eₛ = −0.38 eV gives θeq = 0.01216. With ν = 10¹³ s⁻¹ and Eₐ = 1.30 eV, kₐ = 2.807 × 10⁶ s⁻¹. With a = 0.271 nm and ρ = 38.16 nm⁻²,

B = 5 × 2.807 × 10⁶ × 993.1/(0.271 × 38.16) = 1.35 × 10⁹ nm/s.

The forward speed Bθ⁵ is 4.31 nm/s and the backward speed Bθeq⁵ is 0.36 nm/s. Their difference is the 3.96 nm/s quoted at the start.

**The order that a measurement sees**

The local order is the logarithmic slope of speed against coverage at fixed temperature. Differentiating (1),

d ln v/d ln θ = θ(5Bθ⁴)/[B(θ⁵ − θeq⁵)] = 5/[1 − (θeq/θ)⁵].  (9)

Here θ/θeq = 1.645, so (θeq/θ)⁵ = 0.083 and the order is 5/0.917 = 5.45. At θ/θeq = 2 it is 5.16, and at 3 it is 5.02.

The opposite limit is close to equilibrium. Put θ = θeq(1 + δ) with δ ≪ 1. Then θ⁵ − θeq⁵ ≈ 5θeq⁵δ, and the speed is linear in the excess coverage:

v ≈ 5Bθeq⁴(θ − θeq).  (10)

The order (9) becomes 1/δ and grows without limit, although no larger cluster is involved. A straight line fitted to ln v against ln θ for the example, with 25 points evenly spaced in ln θ between 1.3 and 2.5 times θeq, gives an exponent of 5.39. The value depends on the range and on how the points are weighted. A plot of v against θ⁵ is more informative: by (1) it is a straight line of slope B and intercept −Bθeq⁵.

Temperature also acts on both terms. At fixed θ the forward speed varies as kₐK₅, so its activation energy is

−d ln(Bθ⁵)/d(1/kT) = Eₐ + E₅ = 0.80 eV.  (11)

The net speed need not follow it. Heating from 1000 to 1100 K at θ = 0.020 multiplies the forward speed by about 2.3, but θeq rises from 0.0122 to 0.0182. The net speed is 3.96 nm/s at the lower temperature and 3.85 nm/s at the higher, with a maximum in between. The backward speed Bθeq⁵ has the activation energy Eₐ + E₅ − 5Eₛ = 2.70 eV, so differentiating (1) at fixed θ gives

−d ln v/d(1/kT) = Eₐ + E₅ + 5Eₛ/[(θ/θeq)⁵ − 1].

This is about 0.63 eV at 1000 K and about −2.25 eV at 1100 K. An activation energy taken from net speeds at fixed coverage therefore depends on the temperatures chosen and is not the forward value of 0.80 eV.

**When equilibrium among clusters fails**

Suppose that clusters grow by adding one adatom at a time, while θ is held fixed. Let kₕ = ν exp(−Eₕ/kT) be the adatom hop rate in one direction, and zᵢ the number of encounter directions for forming size i. The net rate of the step from i − 1 to i is

J = zᵢkₕ[θθᵢ₋₁ − (Kᵢ₋₁/Kᵢ)θᵢ],  i = 2, …, 5.  (12)

The second coefficient makes J vanish at equilibrium. Define the saturation xᵢ = θᵢ/(Kᵢθⁱ), so that x₁ = 1. Both terms of (12) then contain Kᵢ₋₁θⁱ, and

xᵢ₋₁ − xᵢ = JRᵢ,  Rᵢ = 1/(zᵢkₕKᵢ₋₁θⁱ).  (13)

Attachment obeys J = kₐθ₅ − kₐK₅θeq⁵, or

x₅ − (θeq/θ)⁵ = JRₐ,  Rₐ = 1/(kₐK₅θ⁵).  (14)

In a steady state J is the same in every step. Adding (13) for the four assembly steps and then (14) cancels all the intermediate saturations:

J = [1 − (θeq/θ)⁵]/(R₂ + R₃ + R₄ + R₅ + Rₐ).  (15)

The steps act as resistances in series. If Rₐ is much the largest, (15) returns to (1).

In the example Eₕ = 0.70 eV, the clusters of two to five atoms have energies 0.30, 0.10, −0.30 and −0.50 eV, each with three orientations, and z₂ = 3, z₃ = z₄ = z₅ = 6. Relative to Rₐ, the resistances R₃, R₄ and R₅ are about 0.0007, 0.0033 and 0.0016, while R₂ is negligible. Their sum, 0.0056, explains why the full chain gives 3.93 nm/s, 0.56 % below the simple law. Clusters arriving from farther out on the terrace are left out here. They would refill the row beside the edge, so the omission overstates the loss.

Far from equilibrium the numerator of (15) is one. Since Rᵢ ∝ θ⁻ⁱ and Rₐ ∝ θ⁻⁵, the order is the average of these exponents weighted by the resistances. If one resistance Rᵢ dominates the sum, then J ∝ θⁱ; comparable resistances give a fractional order. Two numerical cases show what this means. Both use θ = 0.020, an attachment barrier of 0.30 eV and a solid energy of −3 eV, which makes emission negligible.

In the first, the energies for sizes two to five are 0.3, −0.6, −1.2 and −1.8 eV. Forming the trimer is the bottleneck, and the rate equations give an order of 2.998. The edge still receives five-atom clusters, but the growth law is cubic.

In the second, the energies are 0.1, 0.2, 0.6 and −1.0 eV. The slow step is now the joining of a four-atom cluster and an adatom. The order is 5.000, although the five-atom clusters have a saturation of 5 × 10⁻¹⁰ and are nowhere near equilibrium.

The forward order thus counts the atoms gathered in the controlling transition state. Equilibrated five-atom clusters with slow attachment are sufficient for fifth order but not necessary. Equilibrated four-atom clusters that join an adatom at the edge would give it too, since θ₄θ ∝ θ⁵. A measured order near five does not distinguish these routes.

**Which concentration is measured**

Some measurements respond to all the carbon on the terrace, Θ = Σ iθᵢ, with the sum from one to five. Since θᵢ ∝ θⁱ, dΘ/d ln θ = Σ i²θᵢ. The forward order against total carbon is therefore

d ln θ⁵/d ln Θ = 5Σ iθᵢ/Σ i²θᵢ.  (16)

When adatoms dominate both sums this is five. When five-atom clusters hold nearly all the carbon it is one, because adding carbon then simply adds clusters in proportion. The example gives 4.91. In a case crowded with clusters, although nearly all sites are empty, with 10⁵ carbon atoms on 10⁸ sites, K₅ = 4 × 10¹⁰ and no other cluster sizes, explicit counting gives 3.462 and (16) gives 3.460. The rarity of the clusters is thus part of the fifth-power law when total carbon is the variable.

**Supply by diffusion**

Let θ now be the coverage at a distance L from a straight edge, and θₑ the coverage at the edge. If the profile between them is linear and steady, supply balances growth:

D(θ − θₑ)/(ΩL) = ρv(θₑ).  (17)

Here Ω is the area per metal site. Six hop directions of length a give a mean square displacement of 6kₕa² per unit time, which equals 4D in two dimensions. Hence D = 3a²kₕ/2 = 3.27 × 10⁸ nm²/s. For L = 1000 nm and Ω = 0.0636 nm², (17) gives a coverage drop of 0.15 %. Multiplied by the local order 5.45, this becomes a speed loss of 0.8 %. Diffusion is not the limit at this distance.

For slower supply, take irreversible attachment, v = Bθₑ⁵. Equation (17) then says that θ − θₑ is proportional to θₑ⁵. Taking the logarithm and differentiating,

(dθ − dθₑ)/(θ − θₑ) = 5dθₑ/θₑ.

Solving for dθ gives dθ = [θₑ + 5(θ − θₑ)]dθₑ/θₑ, and so

d ln v/d ln θ = 5(dθₑ/θₑ)(θ/dθ) = 5θ/[θₑ + 5(θ − θₑ)].  (18)

The order is five when θₑ ≈ θ and one when θₑ ≪ θ. With the example's B, D and θ it has fallen to 2.3 at L = 10⁶ nm. There θₑ is only 1.17 times the example's θeq, so emission could not be neglected for those energies. With emission kept, θₑ cannot fall below θeq; the order is 2.9 at this distance and tends to θ/(θ − θeq) = 2.55 for slower supply. The limit of one requires θ ≫ θeq. A weak dependence on the far coverage can therefore coexist with fifth-order attachment at the edge.

**An edge crossing a moire pattern**

Graphene and the metal have different lattice constants, so the energy of the edge varies periodically as it advances across the moire pattern. Consider an edge segment one metal site wide, with energy Uₛ after s cluster additions and a period of n additions. Assume that half of each energy change enters the forward barrier and half the backward one. With f₀ = kₐK₅θeq⁵, the rates between s and s + 1 are

fₛ = f₀(θ/θeq)⁵ exp[−(Uₛ₊₁ − Uₛ)/2kT],
bₛ₊₁ = f₀ exp[+(Uₛ₊₁ − Uₛ)/2kT].  (19)

If pₛ is the stationary probability of position s within the period, the current J = fₛpₛ − bₛ₊₁pₛ₊₁ is the same for every s. At θ = θeq the choice pₛ ∝ exp(−Uₛ/kT) makes both terms proportional to exp[−(Uₛ + Uₛ₊₁)/2kT]. The current vanishes, so the modulation does not move the equilibrium coverage.

Far above θeq the backward term is negligible and pₛ = J/fₛ. The probabilities sum to one, which gives the mean rate of additions

nJ = n/Σ(1/fₛ).  (20)

This is the harmonic mean of the forward rates. Every fₛ contains θ⁵, so the fifth power survives. The prefactor is divided by the average of exp[(Uₛ₊₁ − Uₛ)/2kT], which is at least one because the energy changes sum to zero over a period.

For n = 6 the segment advances 30/(ρa) = 2.90 nm per period. With an assumed cosine of amplitude 0.10 eV, (20) gives 0.92 of the flat-edge speed. At the example's coverage, where backward steps matter, the stationary solution gives 0.877 and a local order of 5.71 in place of 5.45. The reduction weakens as coverage rises, and this steepens the curve.

**Single atoms as a competing route**

Suppose single atoms cross a barrier E₁ with the same attempt rate. Their net supply per edge site is ν exp(−E₁/kT)(θ − θeq), against 5J from clusters. The two are equal in the example at E₁ = 1.84 eV. To hold the single-atom supply to 1 % of the cluster supply, E₁ must be larger by kT ln 100 = 0.40 eV, which gives 2.24 eV. This is a severe condition, because adatoms outnumber five-atom clusters by several thousand to one. Cluster control requires an edge that strongly rejects single atoms, and the model assumes this without explaining it.

**The model beside graphene on ruthenium**

The lattice constants are rough values for graphene on the close-packed face of ruthenium, where a steep growth law of order near five is known. Growth near 1000 K from adatom coverages of the order of a hundredth is a reasonable regime for that system, and the real moire period is also roughly 3 nm. The cluster energies, barriers and attempt rate are model choices, so the speed is illustrative: a change of 0.10 eV in Eₐ + E₅ alters B by a factor of exp(0.10/0.08617) = 3.2. A real edge breaks the assumption of identical sites. For the moire amplitude assumed here, that lowers the speed by 12 %. Metal steps and carbon exchange with the bulk metal are not included. The remaining values are listed in the numerical output.

Computed results

```
temperature: 1000 K;  kT: 0.08617 eV
metal site spacing (rough): 0.271 nm
graphene lattice constant (rough): 0.246 nm
area per metal site: 0.0636 nm^2
carbon density of graphene: 38.16 atoms/nm^2
attempt rate: 1.0e+13 1/s
hop barrier: 0.70 eV; attachment: 1.30 eV
solid energy per atom: -0.38 eV
cluster energies, sizes 2-5 (eV): 0.3 0.1 -0.3 -0.5
degeneracies, sizes 1-5: 1 3 3 3 3
encounter numbers, forming 2-5: 3 6 6 6
adatom coverage: 0.0200 per site
equilibrium coverage: 0.01216 per site
zero-growth coverage from rates: 0.01216 per site
supersaturation ratio: 1.6449
K5: 993.1; attachment rate: 2.8073e+06 1/s
equilibrium coverages, sizes 2-5: 3.69e-05 7.52e-06 1.56e-05 3.18e-06
B: 1.3479e+09 nm/s
forward speed B theta^5: 4.313 nm/s
backward speed B theta_eq^5: 0.358 nm/s
net speed, law: 3.955 nm/s = 0.2373 um/min
net speed, full chain: 3.933 nm/s
loss from incomplete equilibrium: 0.56 %
local order, formula: 5.453
local order, slow-attachment rates: 5.453
forward order without emission: 5.0000
local order at theta/theta_eq = 1.2: 8.359
local order at theta/theta_eq = 2.0: 5.161
local order at theta/theta_eq = 3.0: 5.021
fitted order, ratio 1.3 to 2.5: 5.39
forward activation energy: 0.80 eV
test case, attachment 2.0 eV: 1.5000 eV
order, trimer bottleneck: 2.998
order, 4+1 bottleneck: 5.000
its five-cluster saturation: 5.0e-10
counted/ideal cluster coverage: 1.0836
order shift by exclusion: 0.082
forward order against total carbon: 4.910
crowded test, counted order: 3.462
crowded test, formula order: 3.460
adatom diffusion coefficient: 3.267e+08 nm^2/s
coverage drop over 1000 nm: 0.146 %
speed loss over 1000 nm: 0.792 %
irreversible order at 1e6 nm: 2.316
irreversible order at 1e12 nm: 1.048
moire amplitude (assumed): 0.10 eV
advance in six additions: 2.90 nm
moire speed / flat-edge speed: 0.877
local order with moire: 5.714
equilibrium coverage at 1100 K: 0.01815
net speed at 1100 K: 3.849 nm/s
single-atom barrier, equal share: 1.842 eV
single-atom barrier, 1 % share: 2.239 eV
```
